# Why unbroken capacitors must count in a mean breakdown time: a numerical check

```python
# Result under test: for exponential breakdown times with true mean theta and a
# test stopped at time tau, the average of the failures alone tends to
#     theta * (1 - x/(exp(x)-1)),  x = tau/theta   (0.418 theta at x = 1),
# while (total time on test)/(number of failures) tends to theta.
# Symbols: n capacitors, r failures, F failed fraction, S surviving fraction.
# Times are in seconds, voltages in volts, thicknesses in nm.
import numpy as np
import sympy as sp
from scipy import constants, stats
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar

theta, tau, n = 1000.0, 1000.0, 20
rng = np.random.default_rng(12345)


def failures_only_formula(mean, stop):
    x = stop / mean
    return mean * (1 - x / np.expm1(x))


def truncated_mean(law, stop):
    """Mean life of those failing before stop, from the definition."""
    top = quad(lambda t: t * law.pdf(t), 0, stop, epsabs=1e-10)[0]
    return top / law.cdf(stop)


def mean_time_on_test(law, stop):
    """Mean of min(T, stop), from its definition."""
    early = quad(lambda t: t * law.pdf(t), 0, stop, epsabs=1e-10)[0]
    return early + stop * law.sf(stop)


# --- population means: quadrature and symbolic algebra against formulas ---
law = stats.expon(scale=theta)
F, S = law.cdf(tau), law.sf(tau)
for x in (0.1, 0.5, 1.0, 2.0, 5.0):
    direct = truncated_mean(law, x * theta)
    assert abs(direct - failures_only_formula(theta, x * theta)) < 1e-6 * theta
    assert direct < x * theta / 2
    on_test = mean_time_on_test(law, x * theta)
    assert abs(on_test - theta * (1 - np.exp(-x))) < 1e-6 * theta
u = sp.symbols('u', positive=True)
symbolic = (sp.integrate(u * sp.exp(-u), (u, 0, 1))
            / sp.integrate(sp.exp(-u), (u, 0, 1)))
assert abs(float(symbolic) - float((sp.E - 2) / (sp.E - 1))) < 1e-12
short_ratio = truncated_mean(law, 0.01 * theta) / (0.01 * theta)
assert abs(short_ratio - 0.5) < 0.001

m_fail = truncated_mean(law, tau)
m_survive = quad(lambda t: t * law.pdf(t), tau, 60 * theta,
                 points=[2 * theta, 5 * theta, 15 * theta],
                 epsabs=1e-9)[0] / S
assert abs(m_survive - (tau + theta)) < 1e-5 * theta
m_stop = mean_time_on_test(law, tau)

x_five = brentq(lambda x: failures_only_formula(1.0, x) - 0.95, 1, 10)
assert abs(truncated_mean(law, x_five * theta) / theta - 0.95) < 1e-6

# --- idealised sample at evenly spaced probabilities ---
lives = law.ppf((np.arange(1, n + 1) - 0.5) / n)
failed = lives[lives <= tau]
r = len(failed)
total_time = failed.sum() + (n - r) * tau
sample_naive = failed.mean()
sample_stop = total_time / n
sample_good = total_time / r


def minus_log_likelihood(log_mean):
    trial = stats.expon(scale=np.exp(log_mean))
    return -(trial.logpdf(failed).sum() + (n - r) * trial.logsf(tau))


best = minimize_scalar(minus_log_likelihood, bounds=(4, 10), method='bounded',
                       options={'xatol': 1e-9})
assert abs(np.exp(best.x) / sample_good - 1) < 1e-5


# --- random samples: size dependence, bias and scatter ---
def simulate(size, repeats):
    t = rng.exponential(theta, (repeats, size))
    broke = t <= tau
    count = broke.sum(axis=1)
    assert count.min() > 0
    early_sum = np.where(broke, t, 0).sum(axis=1)
    return early_sum / count, (early_sum + (size - count) * tau) / count


def expected_good(size):
    """Mean of total time per failure, given at least one failure."""
    k = np.arange(1, size + 1)
    p = stats.binom.pmf(k, size, F)
    inverse = (p / k).sum() / p.sum()
    return failures_only_formula(theta, tau) + tau * (size * inverse - 1)


naive20, good20 = simulate(20, 200000)
naive400, good400 = simulate(400, 10000)
for naive in (naive20, naive400):   # tolerance: over five standard errors
    assert abs(naive.mean() - m_fail) < 0.0015 * theta
assert abs(good20.mean() - expected_good(20)) < 0.005 * theta
assert abs(good400.mean() - expected_good(400)) < 0.005 * theta
scatter400 = 1 / np.sqrt(400 * F)
assert abs(good400.std() / theta / scatter400 - 1) < 0.05

# --- two stress voltages with the same test duration ---
volt, volt_low, exponent = 2.2, 2.1, 40.0
theta_low = theta * (volt / volt_low) ** exponent
law_low = stats.expon(scale=theta_low)
naive_low = truncated_mean(law_low, tau)
good_low = mean_time_on_test(law_low, tau) / law_low.cdf(tau)
log_v = np.log(volt / volt_low)
false_exponent = np.log(naive_low / m_fail) / log_v
good_exponent = np.log(good_low / (m_stop / F)) / log_v
assert abs(good_exponent - exponent) < 1e-4
assert false_exponent < exponent / 2

# --- fields in the two layers (continuous displacement, no trapped charge) ---
t_hk, t_il, k_hk, k_il = 3.0, 1.0, 20.0, 3.9
field_hk = 10 * volt / (t_hk + t_il * k_hk / k_il)      # 1 V/nm = 10 MV/cm
field_il = field_hk * k_hk / k_il
assert abs((field_hk * t_hk + field_il * t_il) / 10 - volt) < 1e-12

# --- neglected: Weibull slope, true mean held at theta ---
weibull_rows = []
for slope in (1.2, 1.5):
    unit_mean = stats.weibull_min(slope).mean()
    wlaw = stats.weibull_min(slope, scale=theta / unit_mean)
    weibull_rows.append((slope, truncated_mean(wlaw, tau),
                         mean_time_on_test(wlaw, tau) / wlaw.cdf(tau)))
big = wlaw.rvs(40000, random_state=rng)
big_failed = big[big <= tau]
big_left = len(big) - len(big_failed)


def weibull_cost(p):
    b, scale = np.exp(p[0]), theta * np.exp(p[1])
    z = big_failed / scale
    logpdf = np.log(b / scale) + (b - 1) * np.log(z) - z ** b
    return -(logpdf.sum() - big_left * (tau / scale) ** b) / len(big)


fit = minimize(weibull_cost, [0.0, 0.0], method='Nelder-Mead',
               options={'xatol': 1e-6, 'fatol': 1e-11, 'maxiter': 1000})
fit_slope = np.exp(fit.x[0])
fit_mean = stats.weibull_min(fit_slope, scale=theta * np.exp(fit.x[1])).mean()
assert fit.success
assert abs(fit_slope / slope - 1) < 0.04       # sampling error below 1 percent
assert abs(fit_mean / theta - 1) < 0.04

# --- neglected: voltage spread between capacitors, population mean theta ---
spread = 0.01
sigma = exponent * spread
z, w = np.polynomial.hermite_e.hermegauss(60)
w = w / w.sum()
means = theta * np.exp(sigma * z - sigma ** 2 / 2)
fail_part = -np.expm1(-tau / means)
mix_F = (w * fail_part).sum()
mix_good = (w * means * fail_part).sum() / mix_F
mix_naive = mix_good - tau * (1 - mix_F) / mix_F
draw_mean = theta * np.exp(sigma * rng.standard_normal(1000000) - sigma**2 / 2)
draw = rng.exponential(draw_mean)
assert abs(draw[draw <= tau].mean() - mix_naive) < 0.003 * theta
assert abs(np.minimum(draw, tau).sum() / (draw <= tau).sum()
           - mix_good) < 0.01 * theta

# --- neglected: common errors of stress voltage and temperature ---
dv, temp, dtemp, e_act = 0.010, 398.0, 1.0, 0.7
k_ev = constants.k / constants.e
volt_factor = ((volt + dv) / volt) ** (-exponent)
temp_factor = np.exp(e_act / k_ev * (1 / (temp + dtemp) - 1 / temp))

print(f"True mean life: {theta:.0f} s; test duration: {tau:.0f} s")
print(f"Capacitors: {n}; stress: {volt:.1f} V; temperature: {temp:.0f} K")
print(f"HfO2: {t_hk:.1f} nm, permittivity {k_hk:.1f}")
print(f"SiO2: {t_il:.1f} nm, permittivity {k_il:.1f}")
print(f"Field in HfO2: {field_hk:.1f} MV/cm; in SiO2: {field_il:.1f} MV/cm")
print("POPULATION")
print(f"Failed fraction: {F:.4f}; surviving fraction: {S:.4f}")
print(f"Mean life of failures: {m_fail:.1f} s")
print(f"Failures-only mean / true mean: {m_fail / theta:.4f}")
print(f"Mean full life of survivors: {m_survive:.1f} s")
print(f"Failures' share of true mean: {F * m_fail:.1f} s")
print(f"Survivors' share of true mean: {S * m_survive:.1f} s")
print(f"Survivors counted as failed at stop: {m_stop:.1f} s")
print(f"Total time per failure, large sample: {m_stop / F:.1f} s")
print("TEST DURATION / TRUE MEAN -> FAILURES-ONLY MEAN / TRUE MEAN")
for x in (0.1, 0.5, 1.0, 2.0, 5.0):
    print(f"  {x:.1f} -> {truncated_mean(law, x * theta) / theta:.4f}")
print(f"Duration for 5 percent error: {x_five:.2f} true means")
print(f"Still unbroken then: {100 * np.exp(-x_five):.2f} percent")
print("IDEALISED SAMPLE")
print("Failure times (s):", " ".join(f"{t:.1f}" for t in failed[:7]))
print("  continued (s):", " ".join(f"{t:.1f}" for t in failed[7:]))
print(f"Failures: {r}; survivors: {n - r}")
print(f"Sum of failure times: {failed.sum():.1f} s")
print(f"Survivors' time on test: {(n - r) * tau:.1f} s")
print(f"Total time on test: {total_time:.1f} s")
print(f"Failures-only average: {sample_naive:.1f} s")
print(f"Survivors counted as failed: {sample_stop:.1f} s")
print(f"Total time per failure: {sample_good:.1f} s")
print("RANDOM SAMPLES")
print(f"Failures-only mean, n=20: {naive20.mean():.0f} s")
print(f"Failures-only mean, n=400: {naive400.mean():.0f} s")
print(f"Expected total time per failure, n=20: {expected_good(20):.0f} s")
print(f"Expected total time per failure, n=400: {expected_good(400):.0f} s")
print(f"Its simulated scatter, n=20: {good20.std():.0f} s")
print(f"Large-sample scatter formula, n=20: {theta / np.sqrt(20 * F):.0f} s")
print(f"Its simulated scatter, n=400: {good400.std():.0f} s")
print(f"Large-sample scatter formula, n=400: {theta * scatter400:.0f} s")
print("SECOND STRESS VOLTAGE (EXPONENTIAL LIVES, LARGE SAMPLE)")
print(f"True mean at {volt_low:.1f} V: {theta_low:.0f} s")
print(f"Failures-only mean there: {naive_low:.1f} s")
print(f"Failed fraction there: {law_low.cdf(tau):.4f}")
print(f"Voltage exponent, true: {exponent:.1f}")
print(f"Voltage exponent, failures only: {false_exponent:.2f}")
print(f"Voltage exponent, total time per failure: {good_exponent:.2f}")
print("NEGLECTED EFFECTS")
for b, bad, good in weibull_rows:
    print(f"Slope {b:.1f}: failures only {bad:.0f} s, total/r {good:.0f} s")
print(f"Weibull fit with survivors, large sample: slope {fit_slope:.2f}, "
      f"mean {fit_mean:.0f} s")
print(f"Voltage spread {100 * spread:.0f} percent, exponential lives: failures only "
      f"{mix_naive:.0f} s, total/r {mix_good:.0f} s")
print(f"Voltage +{1000 * dv:.0f} mV: true mean changes "
      f"{100 * (volt_factor - 1):.1f} percent")
print(f"Activation energy: {e_act:.1f} eV; temperature +{dtemp:.0f} K:")
print(f"  true mean changes {100 * (temp_factor - 1):.1f} percent")
print("PASS")
```

It prints:

```
True mean life: 1000 s; test duration: 1000 s
Capacitors: 20; stress: 2.2 V; temperature: 398 K
HfO2: 3.0 nm, permittivity 20.0
SiO2: 1.0 nm, permittivity 3.9
Field in HfO2: 2.7 MV/cm; in SiO2: 13.9 MV/cm
POPULATION
Failed fraction: 0.6321; surviving fraction: 0.3679
Mean life of failures: 418.0 s
Failures-only mean / true mean: 0.4180
Mean full life of survivors: 2000.0 s
Failures' share of true mean: 264.2 s
Survivors' share of true mean: 735.8 s
Survivors counted as failed at stop: 632.1 s
Total time per failure, large sample: 1000.0 s
TEST DURATION / TRUE MEAN -> FAILURES-ONLY MEAN / TRUE MEAN
  0.1 -> 0.0492
  0.5 -> 0.2293
  1.0 -> 0.4180
  2.0 -> 0.6870
  5.0 -> 0.9661
Duration for 5 percent error: 4.51 true means
Still unbroken then: 1.10 percent
IDEALISED SAMPLE
Failure times (s): 25.3 78.0 133.5 192.4 254.9 321.6 393.0
  continued (s): 470.0 553.4 644.4 744.4 855.7 980.8
Failures: 13; survivors: 7
Sum of failure times: 5647.4 s
Survivors' time on test: 7000.0 s
Total time on test: 12647.4 s
Failures-only average: 434.4 s
Survivors counted as failed: 632.4 s
Total time per failure: 972.9 s
RANDOM SAMPLES
Failures-only mean, n=20: 418 s
Failures-only mean, n=400: 418 s
Expected total time per failure, n=20: 1052 s
Expected total time per failure, n=400: 1002 s
Its simulated scatter, n=20: 328 s
Large-sample scatter formula, n=20: 281 s
Its simulated scatter, n=400: 64 s
Large-sample scatter formula, n=400: 63 s
SECOND STRESS VOLTAGE (EXPONENTIAL LIVES, LARGE SAMPLE)
True mean at 2.1 V: 6429 s
Failures-only mean there: 487.0 s
Failed fraction there: 0.1441
Voltage exponent, true: 40.0
Voltage exponent, failures only: 3.28
Voltage exponent, total time per failure: 40.00
NEGLECTED EFFECTS
Slope 1.2: failures only 471 s, total/r 1124 s
Slope 1.5: failures only 536 s, total/r 1272 s
Weibull fit with survivors, large sample: slope 1.50, mean 994 s
Voltage spread 1 percent, exponential lives: failures only 398 s, total/r 917 s
Voltage +10 mV: true mean changes -16.6 percent
Activation energy: 0.7 eV; temperature +1 K:
  true mean changes -5.0 percent
PASS
```
